**Zero-temperature hopping in three dimensions: numerical tests**

For a constant density of states g, localization radius a and force eF, the leading law is ln j = −(F0/F)^(1/4), with F0 = (2ρc/a)^4/(g e). Here r_F = (g e F)^(−1/4), ρc is the critical hop length divided by r_F, and α = 2r_F/a. The program asserts the count and distance law of accessible sites, the saddle-point exponent for single-file traps, and the known current of a three-site ring. The critical hop is also found in a fixed box at two fields. These are the same scaled problem in boxes of 5.2 and 8.1 r_F, so the power −1/4 is built in and not tested independently. The program asserts that the fitted power lies within 0.07 of −1/4; the output gives −0.268, and the deviation reflects only box size and sample scatter. Kinetic Monte Carlo currents must be nearly exponential in α, with a slope within 20% of the threshold; the output gives 1.009 against 0.936. In the runs that find the critical hop, no hops ended near the edge of the energy window. The thresholds come from three small periodic samples and are not extrapolated to infinite size. The BaTiO3 example uses rough parameters and prints rough estimates of some of the neglected effects.

## Program and output

```python
"""Zero-temperature hopping in three dimensions, constant density of states.
Result under test: ln(current) = -(F0/F)**(1/4) + slower terms,
F0 = (2*rho_c/a)**4/(g*e), for r_F = (g*e*F)**(-1/4) much larger than a.
g: states per volume and energy; a: localization radius; F: field;
rho_c: critical hop length divided by r_F; alpha = 2*r_F/a.
Only hops that lower the total energy occur, at rate nu0*exp(-2*r/a),
from a filled to an empty site.
Model units: g = 1 and force e*F = 1, hence r_F = 1 and e*F*r_F = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, logsumexp

rng = np.random.default_rng(20)

# --- Accessible empty sites around an electron at the local Fermi level ---
trials, reach = 4000, 2.5
n_points = rng.poisson(trials * reach * (2 * reach)**2 * reach)
x = rng.uniform(0, reach, n_points)
y = rng.uniform(-reach, reach, n_points)
z = rng.uniform(-reach, reach, n_points)
energy = rng.uniform(0, reach, n_points)
owner = rng.integers(0, trials, n_points)
distance = np.sqrt(x**2 + y**2 + z**2)
open_site = energy < x
count_sim = np.sum(open_site & (distance < 1.5)) / trials
count_law = np.pi / 4 * 1.5**4
nearest = np.full(trials, np.inf)
np.minimum.at(nearest, owner[open_site], distance[open_site])
mean_law = gamma(1.25) * (4 / np.pi)**0.25
survive_sim, survive_law = np.mean(nearest > 1), np.exp(-np.pi / 4)
# Tolerances are at least four standard errors of 4000 trials.
assert abs(count_sim - count_law) < 0.15
assert abs(nearest.mean() - mean_law) < 0.02
assert abs(survive_sim - survive_law) < 0.04


# --- Mean waiting time if every nearest-target trap had to be crossed ---
def log_mean_wait(alpha):
    top = 3 * (alpha / np.pi)**(1 / 3)
    r = np.linspace(top / 200000, top, 200000)
    log_f = alpha * r - np.pi * r**4 / 4 + np.log(np.pi * r**3)
    return logsumexp(log_f) + np.log(r[1] - r[0])


def trap_saddle(alpha):
    return 0.75 * alpha**(4 / 3) / np.pi**(1 / 3)


trap_num, trap_law = log_mean_wait(400.0), trap_saddle(400.0)
assert abs(trap_num / trap_law - 1) < 0.01  # logarithmic prefactor remains


# --- Hop network in a periodic box ---
def hop_network(pos, eps, force, box):
    """Lengths of energy-lowering hops i->j (inf if forbidden), and x shifts."""
    dist2 = np.zeros((len(eps), len(eps)))
    for axis in (2, 1, 0):
        delta = pos[None, :, axis] - pos[:, None, axis]
        delta -= box * np.rint(delta / box)
        dist2 += delta**2
    drop = eps[:, None] - eps[None, :] + force * delta
    return np.where(drop > 0, np.sqrt(dist2), np.inf), delta


def shortest_first(hop, eps, steps, edge):
    """Limit of large alpha: the shortest allowed hop always goes next.
    Returns the longest hop that keeps recurring, the final filling, the
    share of hops that end beyond the energy 'edge', and the number of
    different sites on which the recurring hops end."""
    hop_into = np.ascontiguousarray(hop.T)
    filled = eps < 0
    masked = np.where(filled[None, :], np.inf, hop)
    target = masked.argmin(axis=1)
    near = masked.min(axis=1)
    near[~filled] = np.inf
    target[~filled] = -1
    del masked
    lengths = np.empty(steps)
    landing = np.empty(steps, dtype=int)
    for s in range(steps):
        i = int(near.argmin())
        j = int(target[i])
        lengths[s], landing[s] = near[i], j
        filled[i], filled[j] = False, True
        near[i], target[i] = np.inf, -1
        for k in [j] + list(np.flatnonzero(target == j)):
            row = np.where(filled, np.inf, hop[k])
            target[k] = row.argmin()
            near[k] = row[target[k]]
        closer = (hop_into[i] < near) & filled
        near[closer] = hop_into[i][closer]
        target[closer] = i
    late = 2 * steps // 3
    outer = np.mean(np.abs(eps[landing]) > edge)
    return lengths[late:].max(), filled, outer, len(np.unique(landing[late:]))


def monte_carlo_current(hop, shift, start, alpha, box, warm, steps):
    """Particle current density in model units, with exclusion.
    Integer rates make the running sums exact. Hops shorter than r_cap get
    the rate of r_cap: they are far faster than the hops that limit J."""
    r_cap, scale = 0.4, 2.0**54
    rate = np.rint(scale * np.exp(-alpha * (np.maximum(hop, r_cap) - r_cap)))
    rate = rate.astype(np.int64)
    rate_into = np.ascontiguousarray(rate.T)
    filled = start.copy()
    empty = ~filled
    leave = rate[:, empty].sum(axis=1)
    draws = rng.random((warm + steps, 2))
    time = moved = 0.0
    for s in range(warm + steps):
        ladder = np.cumsum((leave * filled).astype(float))
        total = ladder[-1]
        i = int(np.searchsorted(ladder, draws[s, 0] * total, side='right'))
        row = np.cumsum((rate[i] * empty).astype(float))
        j = int(np.searchsorted(row, draws[s, 1] * row[-1], side='right'))
        if s >= warm:
            time += 1 / total
            moved += shift[i, j]
        filled[i], filled[j] = False, True
        empty[i], empty[j] = True, False
        leave += rate_into[i]
        leave -= rate_into[j]
    return moved / time / box**3 / scale * np.exp(-alpha * r_cap)


# One electron on a ring of three equal sites, spacing 1, box 3: it can only
# step forward, at rate exp(-alpha), so the current density is exp(-alpha)/27.
ring_pos = np.array([[0.0, 0, 0], [1.0, 0, 0], [2.0, 0, 0]])
ring_hop, ring_shift = hop_network(ring_pos, np.zeros(3), 1.0, 3.0)
ring_sim = np.log(monte_carlo_current(ring_hop, ring_shift,
                                      np.array([True, False, False]),
                                      8.0, 3.0, 0, 300))
ring_law = -8.0 - np.log(27.0)
assert abs(ring_sim - ring_law) < 1e-6

# Same physical box at two fields; inert sites far from the Fermi level are cut.
box, window, field_ratio, samples = 5.2, 3.0, 6.0, 3
alphas = np.array([8.0, 12.0, 16.0, 20.0, 24.0])
wide = window * field_ratio**0.75
n_sites = int(round(box**3 * 2 * wide))
r_low, r_high, outer_share, cycle_sites, log_J = [], [], [], [], []
for _ in range(samples):
    pos = rng.uniform(0, box, (n_sites, 3))
    eps = rng.uniform(-wide, wide, n_sites)
    hop, shift = hop_network(pos, eps, field_ratio, box)
    r_c, filled, share, used = shortest_first(hop, eps, 18000, 0.85 * wide)
    r_high.append(r_c)
    outer_share.append(share)
    cycle_sites.append(used)
    keep = np.abs(eps) < window
    hop, shift = hop_network(pos[keep], eps[keep], 1.0, box)
    r_c, filled, share, used = shortest_first(hop, eps[keep], 10000,
                                              0.85 * window)
    r_low.append(r_c)
    outer_share.append(share)
    cycle_sites.append(used)
    log_J.append([np.log(monte_carlo_current(hop, shift, filled, al, box,
                                             1500, 5500)) for al in alphas])
r_low, r_high = np.array(r_low), np.array(r_high)
log_J = np.mean(log_J, axis=0)
power = np.log(r_low.mean() / r_high.mean()) / np.log(field_ratio)
rho_small = r_low.mean()
rho_c = r_high.mean() * field_ratio**0.25  # larger box in units of r_F
slope = -np.polyfit(alphas[1:], log_J[1:], 1)[0]
slope_lower = (log_J[0] - log_J[2]) / (alphas[2] - alphas[0])
slope_upper = (log_J[2] - log_J[4]) / (alphas[4] - alphas[2])

print("MODEL TESTS (lengths in r_F unless noted)")
print(f"targets within 1.5: counted {count_sim:.3f}, formula {count_law:.3f}")
print(f"mean nearest target: {nearest.mean():.4f}, formula {mean_law:.4f}")
print(f"P(nearest > 1): {survive_sim:.3f}, formula {survive_law:.3f}")
print(f"trap average, alpha=400: ln = {trap_num:.1f}, saddle {trap_law:.1f}")
print(f"three-site ring, alpha=8: ln J = {ring_sim:.4f}, known {ring_law:.4f}")
print(f"samples {samples}, sites {n_sites}, box {box:.1f}, "
      f"window +-{window:.1f} e*F*r_F, field ratio {field_ratio:.0f}")
print("critical hop, low field :", np.round(r_low, 3))
print("critical hop, high field (low-field r_F):", np.round(r_high, 3))
print(f"power p in r_c ~ F^-p: {power:.3f}")
print(f"rho_c: smaller box {rho_small:.3f}, larger box {rho_c:.3f}")
print("share of hops ending near window edge:", np.round(outer_share, 4))
print("sites used by the recurring hops (high, low field):", cycle_sites)
for al, lj in zip(alphas, log_J):
    print(f"alpha {al:4.0f}: simulated mean ln J = {lj:.2f}")
print(f"slope -dlnJ/dalpha, alpha 12-24: {slope:.3f}")
print(f"slopes for alpha 8-16 and 16-24: {slope_lower:.3f}, {slope_upper:.3f}")

# Both fields are the same scaled problem in two box sizes, so the power 1/4 is
# built in; the tolerance allows for box-size dependence and sample scatter.
assert abs(power - 0.25) < 0.07
assert max(outer_share) < 0.05
# Finite alpha leaves corrections of order 1/alpha to the slope.
assert abs(slope / rho_small - 1) < 0.20
assert abs(slope_upper / slope_lower - 1) < 0.30

# --- Example: disordered oxygen-deficient BaTiO3 film, rough parameters ---
g = 0.4             # states per eV nm^3
a = 0.4             # nm
nu0 = 1e12          # 1/s
temperature = 1.0   # K
breakdown = 1.0     # MV/cm, rough
fields = np.array([0.05, 0.08, 0.12])  # MV/cm
kT = const.k * temperature / const.e   # eV
F0 = (2 * rho_c / a)**4 / g            # V/nm
print("EXAMPLE (rough parameters)")
print(f"g = {g * 1e21:.1e} /(eV cm^3), a = {a} nm, nu0 = {nu0:.0e} /s")
print(f"T = {temperature} K, kT = {kT * 1e3:.4f} meV")
print(f"F0 = {F0 * 10:.3e} MV/cm")


def tunnel_exponent(force, depth, length):
    """Twice the integral of the decay constant under a tilted barrier."""
    end = min(length, depth / force)
    value = quad(lambda s: np.sqrt(max(0.0, 1 - force * s / depth)), 0, end)[0]
    return 2 * value / a


log_j, exponents = [], []
for field in fields:
    force = field * 0.1  # eV/nm
    r_F = (g * force)**-0.25
    alpha = 2 * r_F / a
    assert alphas[0] < alpha < alphas[-1]
    r_hop = rho_c * r_F
    exponent = (F0 / force)**0.25
    J = np.exp(np.interp(alpha, alphas, log_J))
    j = const.e * nu0 * J / (r_F * 1e-7)**2
    log_j.append(np.log(j))
    exponents.append(exponent)
    T_limit = force * a / 2 * const.e / const.k
    print(f"F = {field:.2f} MV/cm: r_F {r_F:.2f} nm, alpha {alpha:.2f}, "
          f"hop {r_hop:.2f} nm")
    print(f"  drop e*F*hop {force * r_hop * 1e3:.1f} meV, "
          f"(F0/F)^(1/4) {exponent:.2f}, j {j:.2e} A/cm^2")
    print(f"  eFa/2k {T_limit:.1f} K, F/breakdown {field / breakdown:.2f}, "
          f"overlap n^(1/3)a {(2 * g * force * r_hop)**(1 / 3) * a:.3f}")
    for mass in (1.0, 3.0):
        depth = const.hbar**2 / (2 * mass * const.m_e * (a * 1e-9)**2) / const.e
        tilted = tunnel_exponent(force, depth, r_hop)
        escape = tunnel_exponent(force, depth, np.inf)
        print(f"  mass {mass:.0f} m_e: depth {depth * 1e3:.0f} meV, hop exponent "
              f"{2 * r_hop / a:.1f} -> {tilted:.1f}, band escape {escape:.1f}")
print(f"ln[j(last)/j(first)]: simulated {log_j[-1] - log_j[0]:.2f}, "
      f"exponential law {exponents[0] - exponents[-1]:.2f}")
for permittivity in (20.0, 50.0):
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
    print(f"Coulomb gap, rough permittivity {permittivity:.0f}: "
          f"{coulomb**1.5 * np.sqrt(g) * 1e3:.1f} meV")
print("PASS")
```

Output:

```
MODEL TESTS (lengths in r_F unless noted)
targets within 1.5: counted 3.965, formula 3.976
mean nearest target: 0.9645, formula 0.9628
P(nearest > 1): 0.456, formula 0.456
trap average, alpha=400: ln = 1513.4, saddle 1509.2
three-site ring, alpha=8: ln J = -11.2958, known -11.2958
samples 3, sites 3234, box 5.2, window +-3.0 e*F*r_F, field ratio 6
critical hop, low field : [0.9   0.947 0.961]
critical hop, high field (low-field r_F): [0.581 0.563 0.593]
power p in r_c ~ F^-p: 0.268
rho_c: smaller box 0.936, larger box 0.906
share of hops ending near window edge: [0. 0. 0. 0. 0. 0.]
sites used by the recurring hops (high, low field): [20, 13, 21, 13, 21, 31]
alpha    8: simulated mean ln J = -8.54
alpha   12: simulated mean ln J = -12.82
alpha   16: simulated mean ln J = -16.91
alpha   20: simulated mean ln J = -20.90
alpha   24: simulated mean ln J = -24.94
slope -dlnJ/dalpha, alpha 12-24: 1.009
slopes for alpha 8-16 and 16-24: 1.046, 1.004
EXAMPLE (rough parameters)
g = 4.0e+20 /(eV cm^3), a = 0.4 nm, nu0 = 1e+12 /s
T = 1.0 K, kT = 0.0862 meV
F0 = 1.054e+04 MV/cm
F = 0.05 MV/cm: r_F 4.73 nm, alpha 23.64, hop 4.29 nm
  drop e*F*hop 21.4 meV, (F0/F)^(1/4) 21.43, j 1.51e-05 A/cm^2
  eFa/2k 11.6 K, F/breakdown 0.05, overlap n^(1/3)a 0.103
  mass 1 m_e: depth 238 meV, hop exponent 21.4 -> 20.9, band escape 158.7
  mass 3 m_e: depth 79 meV, hop exponent 21.4 -> 19.9, band escape 52.9
F = 0.08 MV/cm: r_F 4.20 nm, alpha 21.02, hop 3.81 nm
  drop e*F*hop 30.5 meV, (F0/F)^(1/4) 19.05, j 2.70e-04 A/cm^2
  eFa/2k 18.6 K, F/breakdown 0.08, overlap n^(1/3)a 0.116
  mass 1 m_e: depth 238 meV, hop exponent 19.1 -> 18.4, band escape 99.2
  mass 3 m_e: depth 79 meV, hop exponent 19.1 -> 17.1, band escape 33.1
F = 0.12 MV/cm: r_F 3.80 nm, alpha 19.00, hop 3.44 nm
  drop e*F*hop 41.3 meV, (F0/F)^(1/4) 17.21, j 2.54e-03 A/cm^2
  eFa/2k 27.9 K, F/breakdown 0.12, overlap n^(1/3)a 0.128
  mass 1 m_e: depth 238 meV, hop exponent 17.2 -> 16.4, band escape 66.1
  mass 3 m_e: depth 79 meV, hop exponent 17.2 -> 14.7, band escape 22.0
ln[j(last)/j(first)]: simulated 5.12, exponential law 4.21
Coulomb gap, rough permittivity 20: 12.2 meV
Coulomb gap, rough permittivity 50: 3.1 meV
PASS
```
